**Ham factor of a doublet coupled to one degenerate mode**

The program computes the factor $p$ by which vibronic motion reduces a bare spin-orbit splitting $\lambda$, for Jahn-Teller energy $E_{JT}=0.042$ eV and vibrational quantum $\omega=0.085$ eV. The ground vector of a tridiagonal chain gives $p=0.300$, so a rough bare splitting of $8\times10^{-4}$ eV becomes $2.4\times10^{-4}$ eV, or 58 GHz. The program asserts that the chain agrees in energy and splitting with diagonalization of the Hamiltonian in a Cartesian oscillator basis. It also asserts the trough depth and warping barrier on a grid, the weak-coupling limit, the cubic order of the first correction in $\lambda$, and the strain factor $q=(1+p)/2$. Explicit $l=2$ orbitals test that the transverse angular momentum vanishes inside a threefold doublet. A two-mode calculation must return the single-mode result when its frequencies coincide. The output shows that a 0.003 eV warping barrier and the chosen two-mode spread each raise $p$ to about 0.309, while a 10 percent change of $E_{JT}$ moves it by 8 to 9 percent.

## Verification by program

```python
"""Ham reduction factor of an orbital doublet coupled to a doubly degenerate mode.

Result under test: a bare spin-orbit splitting lam becomes p*lam, where
p = sum_k (-1)^k c_k^2 and c is the ground vector of a tridiagonal chain with
diagonal w*(k+1) and neighbour coupling F*sqrt(floor(k/2)+1), F = sqrt(2*E_JT*w).
For E_JT = 0.042 eV and w = 0.085 eV, p is close to 0.3.

Symbols: E_JT Jahn-Teller energy, w vibrational quantum, F linear coupling,
G quadratic coupling, lam bare spin-orbit splitting, eps bare strain splitting,
q = (1+p)/2 strain reduction factor. Energies in eV, hbar = 1 in the algebra.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh

E_JT = 0.042
W = 0.085
LAM = 8.0e-4          # rough size of the bare splitting
BARRIER = 0.003       # rough size of the warping barrier
STRAIN = 1.0e-4       # rough size of a stray bare strain splitting
F = np.sqrt(2 * E_JT * W)


def chain(e_jt, w, lam=0.0, size=40):
    """Lowest energy and vector of the j = 1/2 chain for one spin direction."""
    k = np.arange(size)
    coupling = np.sqrt(2 * e_jt * w) * np.sqrt(k[:-1] // 2 + 1)
    h = np.diag(w * (k + 1) + 0.5 * lam * (-1.0) ** k)
    h += np.diag(coupling, 1) + np.diag(coupling, -1)
    energy, vectors = np.linalg.eigh(h)
    return energy[0], vectors[:, 0]


def ham_factor(e_jt, w, size=40):
    vector = chain(e_jt, w, size=size)[1]
    return float(np.sum((-1.0) ** np.arange(size) * vector ** 2))


SX = np.array([[0, 1], [1, 0]], dtype=complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0 + 0j, -1.0])


def cartesian_levels(lin, quad=0.0, lam=0.0, eps=0.0, size=18):
    """Four lowest levels from the Hamiltonian in a Cartesian oscillator basis."""
    big = size + 2
    lower = np.diag(np.sqrt(np.arange(1, big)), 1)
    pos_big = (lower + lower.T) / np.sqrt(2)
    pos = pos_big[:size, :size]
    pos2 = (pos_big @ pos_big)[:size, :size]
    one = np.eye(size)
    number = np.diag(np.arange(size) + 0.5)
    h = np.kron(np.eye(2), W * (np.kron(number, one) + np.kron(one, number)))
    h = h + np.kron(SZ, lin * np.kron(pos, one)
                    + quad * (np.kron(pos2, one) - np.kron(one, pos2)))
    h = h + np.kron(SX, lin * np.kron(one, pos) - 2 * quad * np.kron(pos, pos))
    h = h + np.kron(0.5 * lam * SY + 0.5 * eps * SZ, np.eye(size * size))
    return eigh(h, eigvals_only=True, subset_by_index=[0, 3])


def two_mode_factor(energies, freqs, max_quanta=16):
    """Ham factor for two degenerate modes, in circular quanta at j = 1/2."""
    states = []
    for a in range(max_quanta + 1):
        for b in range(max_quanta + 1 - a):
            for c in range(max_quanta + 1 - a - b):
                for d in range(max_quanta + 1 - a - b - c):
                    m = a - b + c - d
                    if m in (0, 1):
                        states.append((a, b, c, d, 1 - 2 * m))
    index = {state: i for i, state in enumerate(states)}
    h = np.zeros((len(states), len(states)))
    for state, i in index.items():
        h[i, i] = (freqs[0] * (state[0] + state[1] + 1)
                   + freqs[1] * (state[2] + state[3] + 1))
        if state[4] != 1:
            continue
        for mode in (0, 1):
            f_mode = np.sqrt(2 * energies[mode] * freqs[mode])
            for slot, change in ((2 * mode, 1), (2 * mode + 1, -1)):
                target = list(state)
                target[slot] += change
                target[4] = -1
                j = index.get(tuple(target))
                if j is not None:
                    amount = f_mode * np.sqrt(max(state[slot], target[slot]))
                    h[i, j] += amount
                    h[j, i] += amount
    vector = eigh(h, subset_by_index=[0, 0])[1][:, 0]
    return float(np.sum(np.array([s[4] for s in states]) * vector ** 2))


def surface_depths(lin, quad):
    """Greatest and least radial depth of the lower adiabatic surface."""
    angle = np.linspace(0, 2 * np.pi, 25)[:, None]
    r = np.linspace(0, 2.5, 2501)[None, :]
    x, y = r * np.cos(angle), r * np.sin(angle)
    a = lin * x + quad * (x * x - y * y)
    b = lin * y - 2 * quad * x * y
    matrices = np.stack([np.stack([a, b], -1), np.stack([b, -a], -1)], -2)
    lower = np.linalg.eigvalsh(matrices)[..., 0] + 0.5 * W * (x * x + y * y)
    depth = -lower.min(axis=1)
    return depth.max(), depth.min()


# Threefold doublet made of l = 2 functions: only L_z survives inside it.
m_values = np.arange(-2, 3)
raise_l = np.diag(np.sqrt(6.0 - m_values[:-1] * (m_values[:-1] + 1)), -1)
l_x = (raise_l + raise_l.T) / 2
l_y = (raise_l - raise_l.T) / 2j
l_z = np.diag(m_values.astype(float))
alpha, beta = 0.8, 0.6
pair = np.array([[beta, 0, 0, alpha, 0], [0, -alpha, 0, 0, beta]]).T
assert np.max(np.abs(pair.T @ l_x @ pair)) < 1e-12
assert np.max(np.abs(pair.T @ l_y @ pair)) < 1e-12
lz_pair = pair.T @ l_z @ pair
assert abs(lz_pair[0, 0]) > 0.05 and abs(np.trace(lz_pair)) < 1e-12

# Depth of the linear trough.
deep, shallow = surface_depths(F, 0.0)
assert abs(deep - E_JT) < 1e-7 and abs(shallow - E_JT) < 1e-7

# Chain against the Cartesian Hamiltonian.
energy0, vector0 = chain(E_JT, W)
p = ham_factor(E_JT, W)
q = (1 + p) / 2
basis_shift = abs(p - ham_factor(E_JT, W, size=12))
bare_levels = cartesian_levels(F)
assert abs(bare_levels[0] - energy0) < 1e-9
assert abs(bare_levels[1] - bare_levels[0]) < 1e-9
up = cartesian_levels(F, lam=LAM)
down = cartesian_levels(F, lam=-LAM)
split_cart = up[1] - up[0]
assert np.max(np.abs(up - down)) < 1e-9
assert abs(split_cart / LAM - p) < 2e-4
assert 0.25 < p < 0.35
assert basis_shift < 1e-4
cart_shift = abs(split_cart - np.diff(cartesian_levels(F, lam=LAM, size=14))[0]) / LAM
assert cart_shift < 1e-4

# Weak coupling and dependence on the ratio alone.
assert abs(ham_factor(1e-3 * W, W) - (1 - 4e-3)) < 5e-5
assert abs(ham_factor(2 * E_JT, 2 * W) - p) < 1e-10


# Correction beyond first order: relative size grows as lam squared.
def relative_correction(lam):
    split = chain(E_JT, W, lam)[0] - chain(E_JT, W, -lam)[0]
    return split / (p * lam) - 1


corr = relative_correction(LAM)
assert abs(relative_correction(10 * LAM) / corr / 100 - 1) < 0.05

# Strain response.
only_strain = cartesian_levels(F, eps=STRAIN)
assert abs((only_strain[1] - only_strain[0]) / STRAIN - q) < 1e-3
both = cartesian_levels(F, lam=LAM, eps=STRAIN)
split_strain = both[1] - both[0]
assert abs(split_strain / np.hypot(p * LAM, q * STRAIN) - 1) < 1e-3

# Warped trough with the same depth and a finite barrier.
G = 0.5 * W * BARRIER / (2 * E_JT - BARRIER)
F_warp = np.sqrt(2 * E_JT * (W - 2 * G))
deep, shallow = surface_depths(F_warp, G)
assert abs(deep - E_JT) < 1e-7 and abs(deep - shallow - BARRIER) < 1e-7
warp = cartesian_levels(F_warp, quad=G, lam=LAM)
p_warp = (warp[1] - warp[0]) / LAM

# Two modes with the same total energy and the same curvature along the path.
half = (E_JT / 2, E_JT / 2)
assert abs(two_mode_factor(half, (W, W)) - p) < 1e-5
w_low = 0.070
w_high = 1 / np.sqrt(2 / W ** 2 - 1 / w_low ** 2)
p_two = two_mode_factor(half, (w_low, w_high))
two_shift = abs(p_two - two_mode_factor(half, (w_low, w_high), max_quanta=12))
assert two_shift < 1e-4

# Lengths for carbon motion.
mass = 12 * const.atomic_mass
omega_si = W * const.e / const.hbar
distortion = np.sqrt(2 * E_JT * const.e / mass) / omega_si * 1e10
zero_length = np.sqrt(const.hbar / (mass * omega_si)) * 1e10
assert abs(distortion / zero_length - F / W) < 1e-8

kB = const.k / const.e
gap = bare_levels[2] - bare_levels[0]
print(f"Jahn-Teller energy E_JT = {E_JT:.3f} eV")
print(f"vibrational quantum w = {W:.3f} eV")
print(f"ratio E_JT/w = {E_JT / W:.4f}")
print(f"linear coupling F = {F:.5f} eV")
print(f"dimensionless trough radius F/w = {F / W:.4f}")
print(f"distortion length, carbon mass = {distortion:.4f} angstrom")
print(f"oscillator length sqrt(hbar/(M w)) = {zero_length:.4f} angstrom")
print(f"ground chain energy E0/w = {energy0 / W:.6f}")
for k in range(7):
    print(f"chain weight c_{k}^2 = {vector0[k] ** 2:.6f}")
print(f"total weight on even k = {np.sum(vector0[::2] ** 2):.5f}")
print(f"total weight on odd k = {np.sum(vector0[1::2] ** 2):.5f}")
print(f"Ham factor p = {p:.4f}")
print(f"shift of p, chain of 12 to 40 states = {basis_shift:.1e}")
print(f"Cartesian splitting / bare splitting = {split_cart / LAM:.4f}")
print(f"its shift, 14 to 18 states per axis = {cart_shift:.1e}")
print(f"weak-coupling formula 1-4E_JT/w = {1 - 4 * E_JT / W:.4f}")
print(f"bare spin-orbit splitting (rough input) = {LAM:.2e} eV")
print(f"reduced splitting p*lam = {p * LAM:.3e} eV")
print(f"reduced splitting / h = {p * LAM * const.e / const.h / 1e9:.1f} GHz")
print(f"relative correction beyond first order = {corr:.2e}")
print(f"p for E_JT lower by 10 percent = {ham_factor(0.9 * E_JT, W):.4f}")
print(f"p for E_JT higher by 10 percent = {ham_factor(1.1 * E_JT, W):.4f}")
print(f"warping barrier (rough input) = {BARRIER:.3f} eV")
print(f"quadratic coupling G = {G:.3e} eV")
print(f"linear coupling with warping = {F_warp:.5f} eV")
print(f"p with warping = {p_warp:.4f}")
print(f"two-mode quanta = {w_low:.4f} and {w_high:.4f} eV")
print(f"p with two modes = {p_two:.4f}")
print(f"its shift, 12 to 16 total quanta = {two_shift:.1e}")
print(f"strain reduction factor q = {q:.4f}")
print(f"bare strain splitting (rough input) = {STRAIN:.1e} eV")
print(f"splitting with strain = {split_strain:.3e} eV")
print(f"first vibronic excitation = {gap:.4f} eV")
print(f"upper/lower branch population, 4 K = {np.exp(-p * LAM / (kB * 4)):.3f}")
print(f"excited/ground vibronic population, 4 K = {np.exp(-gap / (kB * 4)):.1e}")
print(f"excited/ground vibronic population, 300 K = {np.exp(-gap / (kB * 300)):.3f}")
print("checks complete")
```

Output:

```
Jahn-Teller energy E_JT = 0.042 eV
vibrational quantum w = 0.085 eV
ratio E_JT/w = 0.4941
linear coupling F = 0.08450 eV
dimensionless trough radius F/w = 0.9941
distortion length, carbon mass = 0.0636 angstrom
oscillator length sqrt(hbar/(M w)) = 0.0640 angstrom
ground chain energy E0/w = 0.240669
chain weight c_0^2 = 0.577143
chain weight c_1^2 = 0.336732
chain weight c_2^2 = 0.071436
chain weight c_3^2 = 0.013056
chain weight c_4^2 = 0.001464
chain weight c_5^2 = 0.000156
chain weight c_6^2 = 0.000012
total weight on even k = 0.65006
total weight on odd k = 0.34994
Ham factor p = 0.3001
shift of p, chain of 12 to 40 states = 5.9e-12
Cartesian splitting / bare splitting = 0.3001
its shift, 14 to 18 states per axis = 7.2e-13
weak-coupling formula 1-4E_JT/w = -0.9765
bare spin-orbit splitting (rough input) = 8.00e-04 eV
reduced splitting p*lam = 2.401e-04 eV
reduced splitting / h = 58.1 GHz
relative correction beyond first order = -5.61e-06
p for E_JT lower by 10 percent = 0.3280
p for E_JT higher by 10 percent = 0.2755
warping barrier (rough input) = 0.003 eV
quadratic coupling G = 1.574e-03 eV
linear coupling with warping = 0.08292 eV
p with warping = 0.3091
two-mode quanta = 0.0700 and 0.1173 eV
p with two modes = 0.3089
its shift, 12 to 16 total quanta = 1.9e-13
strain reduction factor q = 0.6501
bare strain splitting (rough input) = 1.0e-04 eV
splitting with strain = 2.487e-04 eV
first vibronic excitation = 0.0521 eV
upper/lower branch population, 4 K = 0.498
excited/ground vibronic population, 4 K = 2.1e-66
excited/ground vibronic population, 300 K = 0.133
checks complete
```
